# Hartmann number of a silicon melt and what it says about convection: a numerical check

```python
# Result under test: the Hartmann number Ha = B L sqrt(sigma/mu) is about 387
# for the melt below, and Ha^2 measures magnetic braking against viscosity.
# sigma: conductivity, mu: dynamic viscosity, B: vertical field, L: melt depth.
# Model: horizontal flow u(z), no slip at z=0, free surface at z=L,
#        mu u'' - sigma B^2 u + force = 0 when the electric field is zero.
# Quantities are in SI units, except the rotation rate, which is in rpm.
# Silicon-melt extras are rough typical values.
import numpy as np
from scipy.constants import g, mu_0
from scipy.linalg import solve_banded

sigma, mu, B, L = 1.2e6, 8e-4, 0.1, 0.1
density, expansion, delta_T = 2500.0, 1e-4, 20.0
diffusivity, tension_slope, rpm = 2e-8, 1e-4, 5.0

cells = 20000
step = L / cells
z = np.linspace(0.0, L, cells + 1)


def hartmann(field, viscosity=mu):
    return field * L * np.sqrt(sigma / viscosity)


def solve_flow(force, field, surface_stress=0.0):
    """Finite-difference velocity on z; does not use the Hartmann number."""
    k = mu / step**2
    bands = np.zeros((3, cells))
    bands[0, 1:] = -k
    bands[1] = 2 * k + sigma * field**2
    bands[2, :-1] = -k
    bands[2, cells - 2] = -2 * k
    rhs = np.full(cells, float(force))
    rhs[-1] += 2 * surface_stress / step
    return np.concatenate(([0.0], solve_banded((1, 1), bands, rhs)))


def depth_mean(u):
    return (np.sum(u) - 0.5 * (u[0] + u[-1])) / cells


def solve_zero_net_current(force, field):
    """Find the transverse electric field that makes the net current vanish."""
    def net(e_field):
        u = solve_flow(force + sigma * field * e_field, field)
        return e_field - field * depth_mean(u)
    at_zero, at_one = net(0.0), net(1.0)
    e_field = at_zero / (at_zero - at_one)
    return solve_flow(force + sigma * field * e_field, field)


Ha = hartmann(B)
delta = np.sqrt(mu / sigma) / B

# Units: exponents of (kg, m, s, A) must cancel in B L sqrt(sigma/mu).
dim_sigma = np.array([-1, -3, 3, 2])
dim_mu = np.array([1, -1, -1, 0])
dim_B = np.array([1, 0, -2, -1])
dim_L = np.array([0, 1, 0, 0])
assert np.all(dim_B + dim_L + (dim_sigma - dim_mu) / 2 == 0)

# Direction and size of the magnetic force from the vector products.
field_vector = np.array([0.0, 0.0, B])
v = np.array([0.3, -0.2, 0.7])
magnetic_force = np.cross(sigma * np.cross(v, field_vector), field_vector)
expected = -sigma * B**2 * np.array([v[0], v[1], 0.0])
assert np.allclose(magnetic_force, expected, rtol=1e-12, atol=1e-9)

# Flow with and without field, driven by the buoyant force scale.
force = density * g * expansion * delta_T
u_free = solve_flow(force, 0.0)
u_braked = solve_flow(force, B)
u_open = solve_zero_net_current(force, B)
assert abs(u_free[-1] / (force * L**2 / (2 * mu)) - 1) < 1e-5
Ha_from_flow = np.sqrt(2 * u_free[-1] / u_braked[-1])
assert abs(Ha_from_flow / Ha - 1) < 1e-5
assert abs(Ha / 390 - 1) < 0.01

# Profile and both current closures, at weak and at strong field.
# Tolerance 2e-4: second-order grid error with about 50 cells per layer.
for field in (0.001, B):
    h = hartmann(field)
    scale = force / (sigma * field**2)
    profile = scale * (1 - np.cosh(h * (1 - z / L)) / np.cosh(h))
    assert np.max(np.abs(solve_flow(force, field) - profile)) < 2e-4 * scale
    u_test = solve_zero_net_current(force, field)
    factor = 0.5 * h * np.tanh(h) / (1 - 1 / np.cosh(h))
    assert abs(u_free[-1] / u_test[-1] / factor - 1) < 2e-4

# Wall-layer thickness read from the numerical profile (1/e of the deficit).
near = slice(0, 2000)
delta_flow = np.interp(1 - np.exp(-1), u_braked[near] / u_braked[-1], z[near])
assert abs(delta_flow / delta - 1) < 2e-4

# Speed of a surface dragged by a surface-tension gradient.
stress = tension_slope * delta_T / L
u_surface = stress * delta / mu
assert abs(solve_flow(0.0, B, stress)[-1] / u_surface - 1) < 2e-4

# Dopant transport and the field at which the Peclet number built on the
# speed scale u_mag is one. Real cell speeds differ by numerical factors.
u_mag = force / (sigma * B**2)
u_inertial = np.sqrt(g * expansion * delta_T * L)
peclet = u_mag * L / diffusivity
B_unit_peclet = B * np.sqrt(peclet)
u_high_field = solve_flow(force, B_unit_peclet)[-1]
assert abs(u_high_field * L / diffusivity - 1) < 1e-4

# Sizes of neglected effects.
omega = 2 * np.pi * rpm / 60
coriolis_ratio = 2 * density * omega / (sigma * B**2)
inertia_ratio = density * u_mag / (sigma * B**2 * L)
inertia_ratio_start = density * u_inertial / (sigma * B**2 * L)
magnetic_reynolds = mu_0 * sigma * u_inertial * L
layer_reynolds = density * u_mag * delta / mu
assert magnetic_reynolds < 0.05 and inertia_ratio < 0.05

print(f"Conductivity sigma: {sigma:.2e} S/m")
print(f"Viscosity mu: {mu:.1e} Pa s")
print(f"Field B: {B:.2f} T")
print(f"Melt depth L: {L:.2f} m")
print(f"sigma/mu: {sigma / mu:.3e} S/(m Pa s)")
print(f"sqrt(sigma/mu): {np.sqrt(sigma / mu):.1f} 1/(T m)")
print(f"B times L: {B * L:.3f} T m")
print(f"Hartmann number Ha: {Ha:.1f} (dimensionless)")
print(f"Ha squared: {Ha**2:.4g} (dimensionless)")
print(f"Ha recovered from numerical flow: {Ha_from_flow:.1f} (dimensionless)")
print(f"Ha if 0.1 m is a full gap, half-gap used: {Ha / 2:.1f}")
print(f"Wall-layer thickness L/Ha: {delta * 1e3:.4f} mm")
print(f"Wall-layer thickness from numerical flow: {delta_flow * 1e3:.4f} mm")
print(f"Braking factor, E = 0, numerical: {u_free[-1] / u_braked[-1]:.4g}")
print(f"Ha^2/2: {Ha**2 / 2:.4g}")
print(f"Braking factor, no net current, numerical: "
      f"{u_free[-1] / u_open[-1]:.1f}")
print(f"Ha/2: {Ha / 2:.1f}")
print("Rough silicon-melt values:")
print(f"Density: {density:.0f} kg/m^3")
print(f"Thermal expansion: {expansion:.1e} 1/K")
print(f"Temperature difference: {delta_T:.0f} K")
print(f"Dopant diffusivity: {diffusivity:.1e} m^2/s")
print(f"Surface-tension slope, magnitude: {tension_slope:.1e} N/(m K)")
print(f"Crucible rotation: {rpm:.0f} rpm")
print(f"Buoyant force density: {force:.1f} N/m^3")
print(f"Field-free viscous speed (unphysical): {u_free[-1]:.0f} m/s")
print(f"Field-free inertial speed scale: {u_inertial * 1e3:.1f} mm/s")
print(f"Magnetically braked speed scale: {u_mag * 1e3:.2f} mm/s")
print(f"Ratio of these two scales: {u_inertial / u_mag:.1f}")
print(f"Dopant Peclet number, braked speed: {peclet:.3g}")
print(f"Field for Peclet number one (speed scale): {B_unit_peclet:.1f} T")
print("Neglected effects:")
print(f"Inertia/magnetic force in core, braked speed: {inertia_ratio:.4f}")
print(f"Inertia/magnetic force, inertial speed: {inertia_ratio_start:.3f}")
print(f"Coriolis/magnetic force: {coriolis_ratio:.3f}")
print(f"Surface stress from tension gradient: {stress:.3f} Pa")
print(f"Surface speed from tension gradient: {u_surface * 1e3:.2f} mm/s")
print(f"Magnetic Reynolds number, inertial speed: {magnetic_reynolds:.4f}")
print(f"Wall-layer Reynolds number: {layer_reynolds:.2f}")
print(f"Ha with viscosity 20% higher: {hartmann(B, 1.2 * mu):.1f}")
print(f"Ha with viscosity 20% lower: {hartmann(B, 0.8 * mu):.1f}")
print("finished without a failed check")
```

Output:

```
Conductivity sigma: 1.20e+06 S/m
Viscosity mu: 8.0e-04 Pa s
Field B: 0.10 T
Melt depth L: 0.10 m
sigma/mu: 1.500e+09 S/(m Pa s)
sqrt(sigma/mu): 38729.8 1/(T m)
B times L: 0.010 T m
Hartmann number Ha: 387.3 (dimensionless)
Ha squared: 1.5e+05 (dimensionless)
Ha recovered from numerical flow: 387.3 (dimensionless)
Ha if 0.1 m is a full gap, half-gap used: 193.6
Wall-layer thickness L/Ha: 0.2582 mm
Wall-layer thickness from numerical flow: 0.2582 mm
Braking factor, E = 0, numerical: 7.5e+04
Ha^2/2: 7.5e+04
Braking factor, no net current, numerical: 193.7
Ha/2: 193.6
Rough silicon-melt values:
Density: 2500 kg/m^3
Thermal expansion: 1.0e-04 1/K
Temperature difference: 20 K
Dopant diffusivity: 2.0e-08 m^2/s
Surface-tension slope, magnitude: 1.0e-04 N/(m K)
Crucible rotation: 5 rpm
Buoyant force density: 49.0 N/m^3
Field-free viscous speed (unphysical): 306 m/s
Field-free inertial speed scale: 44.3 mm/s
Magnetically braked speed scale: 4.09 mm/s
Ratio of these two scales: 10.8
Dopant Peclet number, braked speed: 2.04e+04
Field for Peclet number one (speed scale): 14.3 T
Neglected effects:
Inertia/magnetic force in core, braked speed: 0.0085
Inertia/magnetic force, inertial speed: 0.092
Coriolis/magnetic force: 0.218
Surface stress from tension gradient: 0.020 Pa
Surface speed from tension gradient: 6.45 mm/s
Magnetic Reynolds number, inertial speed: 0.0067
Wall-layer Reynolds number: 3.30
Ha with viscosity 20% higher: 353.6
Ha with viscosity 20% lower: 433.0
finished without a failed check
```
